# Equal hop barriers in kinetic Monte Carlo erase dopant-vacancy binding: test program

```python
"""Equal-barrier hopping versus hopping with endpoint energies.

Result under test: if every vacancy hop has the same barrier, the stationary
distribution is uniform, so dopant-vacancy binding is lost. Rates built from
a saddle energy shared by both directions give the Boltzmann distribution.

Symbols: energy[i] = vacancy energy at anion site i (eV, zero far away);
rate[i, d] = hop rate from i in direction d, in units of the free rate k0;
lengths are in units of the anion spacing unless a name says otherwise.
Model: cubic fluorite HfO2, two fixed trivalent dopants, one vacancy (+2).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm

rng = np.random.default_rng(12345)
kB = const.k / const.e                       # eV/K
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

# Rough typical inputs
L = 8
spacing = 0.254                              # nm
bind1, bind2 = 0.45, 0.20                    # eV
E_mig, attempt = 0.70, 1.0e13                # eV, 1/s
T_anneal, T_use, t_anneal = 873.0, 358.0, 60.0
permittivity = 25.0
E_cation = 4.0                               # eV, dopant migration barrier

N = L**3
sites = np.array(np.unravel_index(np.arange(N), (L, L, L))).T
steps = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                  [0, -1, 0], [0, 0, 1], [0, 0, -1]])
nbr = np.array([np.ravel_multi_index(((sites + s) % L).T, (L, L, L))
                for s in steps]).T
rows = np.arange(N)[:, None]


def squared_distances(offset):
    """Minimum-image squared distances from each site to both dopants."""
    result = []
    for centre in (np.full(3, 0.5), np.full(3, 0.5) + np.array(offset)):
        d = sites - centre
        d = d - L * np.round(d / L)
        result.append((d**2).sum(axis=1))
    return np.array(result)


def site_energies(r2, b1, b2):
    shell1 = r2 < 1.0
    shell2 = (r2 > 1.0) & (r2 < 3.0)
    return -(b1 * shell1 + b2 * shell2).sum(axis=0)


def boltzmann(energies, temperature):
    w = np.exp(-(energies - energies.min()) / (kB * temperature))
    return w / w.sum()


def generator(rate):
    K = np.zeros((N, N))
    K[rows, nbr] = rate
    K[np.arange(N), np.arange(N)] = -rate.sum(axis=1)
    return K


def stationary(rate):
    A = generator(rate).T.copy()
    A[-1] = 1.0
    b = np.zeros(N)
    b[-1] = 1.0
    return np.linalg.solve(A, b)


def diffusivity(rate, p):
    """Long-time diffusivity along x in units of k0 * spacing^2."""
    dx = steps[:, 0]
    A = generator(rate)
    b = -(rate @ dx)
    A[-1] = 0.0
    A[-1, -1] = 1.0
    b[-1] = 0.0
    f = np.linalg.solve(A, b)
    return 0.5 * np.sum(p[:, None] * rate * (dx + f[nbr] - f[:, None])**2)


def visit_time(rate, region):
    """Mean first-exit time from the region, averaged over its sites."""
    K = generator(rate)[np.ix_(region, region)]
    return np.linalg.solve(-K, np.ones(region.sum())).mean()


def relaxation_time(rate, p):
    root = np.sqrt(p)
    S = root[:, None] * generator(rate) / root[None, :]
    return -1.0 / np.linalg.eigvalsh((S + S.T) / 2)[-2]


def trajectories(rate, region, n_steps, walkers=3000, burn=1000):
    """Kinetic Monte Carlo with null events: mean time per step 1/top."""
    top = rate.sum(axis=1).max()
    cumulative = np.cumsum(rate / top, axis=1)
    target = np.hstack([nbr, np.arange(N)[:, None]])
    moves = np.vstack([steps, [0, 0, 0]])
    here = rng.integers(N, size=walkers)
    shift = np.zeros((walkers, 3))
    inside = 0
    for n in range(burn + n_steps):
        u = rng.random(walkers)
        d = (u[:, None] >= cumulative[here]).sum(axis=1)
        here = target[here, d]
        if n >= burn:
            shift += moves[d]
            inside += region[here].sum()
    D = (shift**2).sum(axis=1).mean() * top / (6 * n_steps)
    return inside / (walkers * n_steps), D


r2 = squared_distances((4, 4, 4))
energy = site_energies(r2, bind1, bind2)
near = (r2 < 1.0).any(axis=0)
second = ((r2 > 1.0) & (r2 < 3.0)).any(axis=0)
kT = kB * T_anneal
p_boltz = boltzmann(energy, T_anneal)
Z = np.exp(-energy / kT).sum()
k0 = attempt * np.exp(-E_mig / kT)
dE = energy[nbr] - energy[:, None]
assert E_mig > np.abs(dE).max() / 2          # saddles lie above both ends

flat = np.ones((N, 6))
midpoint = np.exp(-dE / (2 * kT))
level = np.exp(energy / kT)[:, None] * np.ones((1, 6))
saddle = rng.uniform(0.0, 0.3, (N, N))
saddle = (saddle + saddle.T) / 2
random_saddle = np.exp(-(saddle[rows, nbr] - energy[:, None]) / kT)

# Stationary distributions from the generators
p_flat = stationary(flat)
assert np.allclose(p_flat, 1 / N, rtol=1e-8)
for rate in (midpoint, level, random_saddle):
    assert np.allclose(stationary(rate), p_boltz, rtol=1e-7, atol=1e-14)
pair_formula = near.sum() * np.exp(bind1 / kT) / Z
pair_mid = stationary(midpoint)[near].sum()
assert abs(pair_mid - pair_formula) < 1e-9

# Equal barriers acting on a Boltzmann population
crossing = near[:, None] & ~near[nbr]
outflow = (p_boltz[:, None] * flat)[crossing].sum()
inflow = (p_boltz[nbr] * flat)[crossing].sum()
flow_ratio = outflow / inflow
assert np.isclose(flow_ratio, np.exp((bind1 - bind2) / kT))


def free_energy(p):
    return p @ energy + kT * np.sum(p * np.log(p))


F_start = free_energy(p_boltz)
F_short = free_energy(p_boltz @ expm(generator(flat)))
F_end = free_energy(p_boltz @ expm(50 * generator(flat)))
F_gain = F_end - F_start
assert F_short > F_start
assert abs(F_gain - (energy.mean() + kT * np.log(Z / N))) < 1e-8
uniform = np.full(N, 1 / N)
F_mid_short = free_energy(uniform @ expm(generator(midpoint)))
F_mid_end = free_energy(uniform @ expm(1000 * generator(midpoint)))
assert free_energy(uniform) > F_mid_short > F_mid_end - 1e-10
assert abs(F_mid_end - F_start) < 1e-7

# Visit times from first-passage equations against 1/(3 k_out)
barrier_out = {"flat": E_mig, "mid": E_mig + (bind1 - bind2) / 2,
               "level": E_mig + bind1}
rules = {"flat": flat, "mid": midpoint, "level": level}
visit = {}
for name, rate in rules.items():
    visit[name] = visit_time(rate, near) / k0
    k_out = attempt * np.exp(-barrier_out[name] / kT)
    assert np.isclose(visit[name], 1 / (3 * k_out), rtol=1e-8)

# Diffusivities
D = {name: diffusivity(rate, stationary(rate)) for name, rate in rules.items()}
assert np.isclose(D["flat"], 1.0)
assert np.isclose(D["level"], N / Z, rtol=1e-7)
kmc_flat_pair, kmc_flat_D = trajectories(flat, near, 2000)
kmc_mid_pair, kmc_mid_D = trajectories(midpoint, near, 6000)
# Tolerances cover sampling noise of 3000 walkers and finite-time bias
assert abs(kmc_flat_pair - near.sum() / N) < 0.003
assert abs(kmc_mid_pair - pair_formula) < 0.01
assert abs(kmc_flat_D - 1) < 0.08
assert abs(kmc_mid_D / D["mid"] - 1) < 0.08
D_unit = k0 * (spacing * 1e-7)**2            # cm2/s
refit = E_mig + kT * np.log(D["flat"] / D["mid"])
relax = {name: relaxation_time(rate, stationary(rate)) / k0
         for name, rate in rules.items()}
assert max(relax.values()) < 1e-3 * t_anneal

# Sizes of neglected effects
potential = -(2 * coulomb / (permittivity * spacing * np.sqrt(r2))).sum(axis=0)
outer = ~(near | second)
tail = np.where(outer, potential - potential.max(), 0.0)
pair_tail = boltzmann(energy + tail, T_anneal)[near].sum()
pair_entropy = boltzmann(energy + kT * near, T_anneal)[near].sum()
pair_weak, pair_strong = [
    boltzmann(site_energies(r2, bind1 + s, bind2), T_anneal)[near].sum()
    for s in (-0.1, 0.1)]
r2_close = squared_distances((1, 1, 0))
near_close = (r2_close < 1.0).any(axis=0)
pair_close = boltzmann(site_energies(r2_close, bind1, bind2),
                       T_anneal)[near_close].sum()
repulsion = 4 * coulomb / (permittivity * L * spacing)
cation_hops = attempt * np.exp(-E_cation / kT) * t_anneal
wigner = [(const.h * attempt / (const.k * T))**2 / 24
          for T in (T_anneal, T_use)]
field_energy = 2 * 0.1 * spacing             # 1 MV/cm = 0.1 V/nm
use_out = attempt * np.exp(-barrier_out["mid"] / (kB * T_use))

print(f"Anion spacing: {spacing:.3f} nm; cell edge: {L * spacing:.3f} nm")
print(f"Anion sites N: {N}; dopants: 2; vacancies: 1")
print(f"Nearest-shell sites: {near.sum()}; second-shell: {second.sum()}")
print(f"Binding, shells 1 and 2: {bind1:.2f}, {bind2:.2f} eV")
print(f"Free migration barrier: {E_mig:.2f} eV; attempts: {attempt:.1e} /s")
print(f"Anneal: {T_anneal:.0f} K for {t_anneal:.0f} s; kT = {kT:.5f} eV")
print(f"Boltzmann weight, shell 1 site: {np.exp(bind1 / kT):.2f}")
print(f"Boltzmann weight, shell 2 site: {np.exp(bind2 / kT):.3f}")
print(f"Partition sum Z: {Z:.1f}")
print(f"Free hop rate k0 per direction: {k0:.4e} /s")
print(f"Pair fraction, equal barriers: {p_flat[near].sum():.5f}")
print(f"Pair fraction, shared saddles: {pair_mid:.5f}")
print(f"Second-shell fraction, shared saddles: {p_boltz[second].sum():.5f}")
print(f"Outer-site fraction, shared saddles: {p_boltz[outer].sum():.5f}")
print(f"KMC pair fraction, equal barriers: {kmc_flat_pair:.4f}")
print(f"KMC pair fraction, midpoint rule: {kmc_mid_pair:.4f}")
print(f"Outflow/inflow of pair shell at Boltzmann start: {flow_ratio:.2f}")
print(f"Free-energy rise under equal barriers: {F_gain:.4f} eV")
for name, label in (("flat", "equal barriers"), ("mid", "midpoint rule"),
                    ("level", "constant saddle level")):
    print(f"Exit barrier, {label}: {barrier_out[name]:.3f} eV")
    print(f"Pair-shell visit time, {label}: {visit[name] * 1e9:.4f} ns")
    print(f"D, {label}: {D[name] * D_unit:.3e} cm2/s; D/D0 = {D[name]:.5f}")
    print(f"Relaxation time, {label}: {relax[name] * 1e9:.3f} ns")
print(f"KMC D/D0: equal {kmc_flat_D:.3f}, midpoint {kmc_mid_D:.4f}")
print(f"Equal barrier refitted to midpoint D: {refit:.4f} eV")
for T in (673.0, 1273.0, T_use):
    value = boltzmann(energy, T)[near].sum()
    print(f"Boltzmann pair fraction at {T:.0f} K: {value:.5f}")
print(f"Relative permittivity for estimates: {permittivity:.0f}")
print(f"Pair fraction, nearest-image Coulomb tail set to zero at farthest sites: {pair_tail:.4f}")
print(f"Deepest Coulomb-tail site, relative to farthest sites: {tail.min():.4f} eV")
print(f"Vacancy-vacancy repulsion at cell edge: {repulsion:.4f} eV")
print(f"Pair fraction, pair entropy lower by 1 kB: {pair_entropy:.4f}")
print(f"Pair fraction, binding 0.1 eV weaker: {pair_weak:.4f}")
print(f"Pair fraction, binding 0.1 eV stronger: {pair_strong:.4f}")
print(f"Pair fraction, adjacent dopants: {pair_close:.4f}")
print(f"Dopant hops per direction in anneal at {E_cation:.1f} eV: {cation_hops:.2e}")
print(f"Tunnelling rate gain at {T_anneal:.0f} K: {100 * wigner[0]:.2f} %")
print(f"Tunnelling rate gain at {T_use:.0f} K: {100 * wigner[1]:.2f} %")
print(f"Energy drop per hop at 1 MV/cm: {field_energy:.4f} eV")
print(f"Midpoint visit time at {T_use:.0f} K: {1 / (3 * use_out):.4f} s")
print("OK")
```

Running it gives:

```
Anion spacing: 0.254 nm; cell edge: 2.032 nm
Anion sites N: 512; dopants: 2; vacancies: 1
Nearest-shell sites: 16; second-shell: 48
Binding, shells 1 and 2: 0.45, 0.20 eV
Free migration barrier: 0.70 eV; attempts: 1.0e+13 /s
Anneal: 873 K for 60 s; kT = 0.07523 eV
Boltzmann weight, shell 1 site: 396.12
Boltzmann weight, shell 2 site: 14.275
Partition sum Z: 7471.1
Free hop rate k0 per direction: 9.0979e+08 /s
Pair fraction, equal barriers: 0.03125
Pair fraction, shared saddles: 0.84832
Second-shell fraction, shared saddles: 0.09172
Outer-site fraction, shared saddles: 0.05996
KMC pair fraction, equal barriers: 0.0313
KMC pair fraction, midpoint rule: 0.8484
Outflow/inflow of pair shell at Boltzmann start: 27.75
Free-energy rise under equal barriers: 0.1688 eV
Exit barrier, equal barriers: 0.700 eV
Pair-shell visit time, equal barriers: 0.3664 ns
D, equal barriers: 5.870e-07 cm2/s; D/D0 = 1.00000
Relaxation time, equal barriers: 1.876 ns
Exit barrier, midpoint rule: 0.825 eV
Pair-shell visit time, midpoint rule: 1.9300 ns
D, midpoint rule: 6.148e-08 cm2/s; D/D0 = 0.10474
Relaxation time, midpoint rule: 71.794 ns
Exit barrier, constant saddle level: 1.150 eV
Pair-shell visit time, constant saddle level: 145.1315 ns
D, constant saddle level: 4.022e-08 cm2/s; D/D0 = 0.06853
Relaxation time, constant saddle level: 249.237 ns
KMC D/D0: equal 1.028, midpoint 0.1079
Equal barrier refitted to midpoint D: 0.8697 eV
Boltzmann pair fraction at 673 K: 0.95037
Boltzmann pair fraction at 1273 K: 0.56491
Boltzmann pair fraction at 358 K: 0.99908
Relative permittivity for estimates: 25
Pair fraction, nearest-image Coulomb tail set to zero at farthest sites: 0.8198
Deepest Coulomb-tail site, relative to farthest sites: -0.0811 eV
Vacancy-vacancy repulsion at cell edge: 0.1134 eV
Pair fraction, pair entropy lower by 1 kB: 0.6729
Pair fraction, binding 0.1 eV weaker: 0.5968
Pair fraction, binding 0.1 eV stronger: 0.9548
Pair fraction, adjacent dopants: 0.9942
Dopant hops per direction in anneal at 4.0 eV: 4.86e-09
Tunnelling rate gain at 873 K: 1.26 %
Tunnelling rate gain at 358 K: 7.49 %
Energy drop per hop at 1 MV/cm: 0.0508 eV
Midpoint visit time at 358 K: 0.0137 s
OK
```
